\section{Response of the B-spline dispersion error to changes of grid, basis and cell}

\subsection{Premises and dispersion relation}

Consider non-interacting electrons of mass $m_e$ in a constant potential, which is the zero of energy. The periodic cell has orthogonal axes and is taken in the bulk limit, so that wave vectors are continuous. The basis is isogeometric: an affine map carries a uniform grid of simple knots into the cell, and each basis function is a product of three B-splines of degree $p\ge1$, one for each axis. Matrix elements are integrated analytically. The letter $h$ denotes the knot spacing.

In one dimension the basis functions are $B_p(z/h-j)$ with integer $j$. The centred B-spline $B_p$ is the convolution of $p+1$ boxes of unit width and height, so its Fourier transform is $\hat B_p(q)=[\sin(q/2)/(q/2)]^{p+1}$. The Galerkin equations for the coefficients $v_l$ are
\begin{equation}
\frac{\hbar^2}{2m_eh^2}\sum_l \kappa_{j-l}\,v_l=E\sum_l \mu_{j-l}\,v_l ,
\end{equation}
with stiffness entries $\kappa_j=\int B_p'(s)B_p'(s-j)\,ds$ and overlap entries $\mu_j=\int B_p(s)B_p(s-j)\,ds$. Both matrices are invariant under translation by one knot, so $v_l=e^{ilx}$ is an eigenvector of each. Here $x=kh$, and $k$ is the unfolded wave number, with $|x|\le\pi$. With $x_m=x+2\pi m$, Poisson summation gives the eigenvalues of the overlap and stiffness matrices as
\begin{equation}
M_p(x)=\sum_{m=-\infty}^{\infty}\hat B_p(x_m)^2,\qquad
K_p(x)=\sum_{m=-\infty}^{\infty}x_m^2\,\hat B_p(x_m)^2 .
\label{eq:symbols}
\end{equation}
Each term contains $\hat B_p(x_m)^2=[2\sin(x/2)]^{2p+2}x_m^{-2p-2}$, and the sine cancels in the ratio $K_p/M_p$. Writing $E=\hbar^2k_{\mathrm{eff}}^2/2m_e$, we obtain
\begin{equation}
(k_{\mathrm{eff}}h)^2=\Lambda_p(x)=\frac{K_p(x)}{M_p(x)}
=\frac{\sum_m(x+2\pi m)^{-2p}}{\sum_m(x+2\pi m)^{-2p-2}} .
\label{eq:disp}
\end{equation}

Equation~\eqref{eq:disp} is a mean of $x_m^2$ with weights proportional to $x_m^{-2p-2}$. The spline wave thus consists of the intended plane wave, $m=0$, and of aliases with wave numbers $k+2\pi m/h$. For $0<|x|<\pi$ every alias has more kinetic energy than the intended wave, so the relative energy error $\delta_p(x)=\Lambda_p(x)/x^2-1$ is positive.

To find its size, put $t=x/2\pi$ and separate the terms with $m=0$:
\begin{equation}
\delta_p=\frac{t^{2p}A_{2p}-t^{2p+2}A_{2p+2}}{1+t^{2p+2}A_{2p+2}},\qquad
A_\nu=\sum_{m\ne0}(m+t)^{-\nu}.
\end{equation}
For even $\nu$, pairing $m$ with $-m$ gives $A_\nu=2\zeta(\nu)+\nu(\nu+1)\zeta(\nu+2)t^2+O(t^4)$, where $\zeta$ is the Riemann zeta function. Hence
\begin{equation}
\delta_p(x)=c_px^{2p}+(2p-1)(p+1)\,c_{p+1}x^{2p+2}+O(x^{2p+4}),\qquad
c_p=\frac{2\zeta(2p)}{(2\pi)^{2p}} .
\label{eq:series}
\end{equation}
The leading error is $+2\zeta(2p)(kh/2\pi)^{2p}$: alias $m$ has the weight $(t/m)^{2p+2}$ and an energy $(m/t)^2$ times that of the intended wave. For linear splines this is $(kh)^2/12$. For quadratic and cubic splines,
\begin{equation}
\delta_2=\frac{x^4}{720}\Bigl[1+\frac{3x^2}{14}+O(x^4)\Bigr],\qquad
\delta_3=\frac{x^6}{30240}\Bigl[1+\frac{x^2}{2}+O(x^4)\Bigr].
\label{eq:low}
\end{equation}

The sums also have closed forms. Equation~\eqref{eq:symbols} implies $K_p=4\sin^2(x/2)\,M_{p-1}$, and the convolution property gives $\mu_j=B_{2p+1}(j)$. Inserting these values in $M_p=\sum_j\mu_je^{ijx}$ yields $M_0=1$ and
\begin{equation}
\begin{aligned}
M_1&=\frac{2+\cos x}{3},\qquad M_2=\frac{33+26\cos x+\cos2x}{60},\\
M_3&=B_7(0)+2\sum_{j=1}^{3}B_7(j)\cos jx,\\
B_7(j)&=\frac{1}{7!}\sum_{l=0}^{3-j}(-1)^l\binom{8}{l}(4-j-l)^7\qquad(0\le j\le3).
\end{aligned}
\label{eq:closed}
\end{equation}

In three dimensions, with spacings $h_i$ along the axes, the overlap matrix is a tensor product of three one-dimensional overlaps. The kinetic matrix is a sum of three such products, each with one overlap replaced by a stiffness matrix. The level $E(\mathbf k)$ is therefore a sum of three one-dimensional levels, and its error is
\begin{equation}
\Delta E(\mathbf k)=\frac{\hbar^2}{2m_e}\sum_i k_i^2\,\delta_p(k_ih_i)
\simeq\frac{\hbar^2c_p}{2m_e}\sum_i h_i^{2p}k_i^{2p+2}.
\label{eq:three}
\end{equation}
The sign $\simeq$ denotes the leading order in the spacings.

\subsection{Reference model}

Take a model wiring metal, face-centred cubic, with an assumed lattice constant $a$ of 4.0~\AA{} and an assumed 3 valence electrons per atom. The electrons move in the constant potential introduced above, and all numbers below belong to this model. With four atoms per cube fixing the electron density $n$, the Fermi wave number $k_F=(3\pi^2n)^{1/3}$ is 1.77~\AA$^{-1}$, and the Fermi energy $E_F=\hbar^2k_F^2/2m_e$ is 11.9~eV.

The reference basis has $p=2$ and 10 knot intervals along each cube edge. The spacing $h$ is then 0.400~\AA, and $X=k_Fh$ equals 0.708. The reference state has $|\mathbf k|=k_F$ along $[100]$, so its error is $E_F\delta_2(X)$. The first term of Eq.~\eqref{eq:low} gives 4.18~meV, the first two terms give 4.62~meV, and the closed forms give 4.63~meV.

We now change one parameter or condition at a time, starting from this reference, and ask for the sign and size of the response. Each prediction rests on the alias picture and the series; each calculation uses Eq.~\eqref{eq:closed} without expansion.

\subsection{Response of a single level}

\paragraph{The knot spacing is halved.}
\emph{Reasoning.} The aliases move twice as far from the intended wave. At leading order the weight of each falls by a factor $2^{2p+2}$ while its energy rises by a factor 4. The error stays positive and falls by $2^{2p}$, which is 16 for quadratic splines. The positive correction $3x^2/14$ in Eq.~\eqref{eq:low} shrinks as well, so the full reduction should exceed 16.

\emph{Calculation.} The new error $E_F\delta_2(X/2)$ is 0.268~meV, a reduction by a factor of 17.3. The number of basis functions has grown eightfold.

\paragraph{The degree is raised from two to three.}
\emph{Reasoning.} At fixed $h$ the aliases keep their energies. The weight of alias $m$ relative to the intended wave is multiplied by $(x/x_m)^2<1$, so the mean in Eq.~\eqref{eq:disp} moves down towards $x^2$. By Eq.~\eqref{eq:series},
\begin{equation}
\frac{\delta_{p+1}(x)}{\delta_p(x)}\simeq\frac{\zeta(2p+2)}{\zeta(2p)}\Bigl(\frac{x}{2\pi}\Bigr)^2 ,
\end{equation}
which is $x^2/42$ for $p=2$. The predicted reduction factor $42/X^2$ is 83.7. The correction $x^2/2$ for cubic splines exceeds the correction $3x^2/14$ for quadratic ones, so the full reduction should be smaller than this.

\emph{Calculation.} The error $E_F\delta_3(X)$ is 0.0631~meV, a reduction by a factor of 73.4. For this state, raising the degree gains more than halving the spacing. The number of basis functions is unchanged, while the number of non-zero overlaps per row, $(2p+1)^3$, rises from $5^3$ to $7^3$.

\paragraph{The wave vector is turned away from the grid axis.}
\emph{Reasoning.} Let $\gamma_i$ be the direction cosines of $\mathbf k$. For equal spacings, Eq.~\eqref{eq:three} multiplies the leading axial error by $\sum_i\gamma_i^{2p+2}$. Since $\sum_i\gamma_i^2=1$, this factor is at most 1, and turning the wave away from the axis lowers the error. The factor is $2^{-p}$ along $[110]$ and $3^{-p}$ along $[111]$, so the predicted reductions are 4 and 9. Each component of $\mathbf k$ is shorter than $k_F$, which lowers the correction term too; the full reductions should exceed these values.

\emph{Calculation.} The errors are $E_F\delta_2(X/\sqrt2)$ and $E_F\delta_2(X/\sqrt3)$, or 1.10 and 0.481~meV. The reduction factors are 4.21 and 9.64. The $[100]$ and $[111]$ states, degenerate in the continuum, are split by 4.15~meV.

\paragraph{The overlap matrix is lumped.}
\emph{Reasoning.} Replace the three-dimensional overlap matrix by the diagonal matrix of its row sums, and keep the kinetic matrix. Each one-dimensional row sums to $M_p(0)=1$, so the level becomes
\begin{equation}
E_L(\mathbf k)=E(\mathbf k)\prod_iM_p(k_ih).
\label{eq:lump}
\end{equation}
The $\mu_j$ are non-negative and sum to 1, so $M_p\le1$ and the level falls. The term $m=0$ of Eq.~\eqref{eq:symbols} gives $M_p=1-(p+1)x^2/12+O(x^4)$. For $p\ge2$ this decrease is of lower order than $\delta_p$, and the relative error becomes $-(p+1)(kh)^2/12$ at leading order. The error thus changes sign and becomes second order in $h$. For the reference state the prediction $-E_FX^2/4$ is −1.50~eV.

\emph{Calculation.} The error $E_F[K_2(X)/X^2-1]$ is −1.41~eV, in magnitude 304 times the reference error. Equation~\eqref{eq:lump} also changes the order of the levels. At the zone corner, $k_ih=\pi$ on all three axes, we have $K_2=4/3$ and $M_2=2/15$. Lumping takes this level from 714~eV to 1.69~eV, which places a spurious state below $E_F$.

\subsection{Response of the pressure}

Return to the full overlap matrix. At every cell shape, let the $N_e$ electrons in the volume $V$ occupy the sphere $|\mathbf k|\le k_F$, and require $X_i=k_Fh_i<\pi$. Within the sphere the component $u=k_i/k_F$ has the probability density $\tfrac34(1-u^2)$ on $[-1,1]$. Averaging Eq.~\eqref{eq:three} gives the total energy
\begin{equation}
U=U_0\Bigl[1+\frac13\sum_iD(X_i)\Bigr],\qquad
D(X)=\frac{15}{2}\int_0^1u^2(1-u^2)\,\delta_p(uX)\,du ,
\label{eq:total}
\end{equation}
where $U_0=\tfrac35N_eE_F\propto V^{-2/3}$. Changing the integration variable to $uX$ and differentiating yields
\begin{equation}
G(X)\equiv X\frac{dD}{dX}=15\int_0^1u^2\,\delta_p(uX)\,du-5D(X).
\end{equation}
At leading order,
\begin{equation}
D(X)\simeq\frac{15\,c_pX^{2p}}{(2p+3)(2p+5)},\qquad G(X)\simeq2p\,D(X).
\label{eq:Dlead}
\end{equation}

The kinetic pressure is $P=-dU/dV$. Its continuum value $P_0=\tfrac23U_0/V$ is 144~GPa in the model. In the reference calculation the knots follow the cell through the affine map. A uniform dilation then scales $h$ as $V^{1/3}$ and $k_F$ as $V^{-1/3}$, which leaves $X$ unchanged, so that
\begin{equation}
P-P_0=P_0\,D(X).
\end{equation}
This reference error is 11.9~MPa at leading order and 12.8~MPa from the closed forms.

\paragraph{The spacing is held fixed while the volume varies.}
\emph{Reasoning.} Knots are now added as the crystal expands. Expansion lengthens the electron waves relative to the grid and reduces the positive relative error, so it releases more energy than before, and the pressure rises. The leading energy error scales as $k_F^{2p+2}\propto V^{-(2p+2)/3}$ instead of $V^{-2/3}$. The pressure error should therefore grow by the factor $p+1$, which is three for quadratic splines, although the energy at the reference volume is the same.

\emph{Calculation.} Differentiating Eq.~\eqref{eq:total} with $X\propto V^{-1/3}$ gives
\begin{equation}
P-P_0=P_0\bigl[D(X)+\tfrac12G(X)\bigr].
\end{equation}
The error is 39.2~MPa, or 3.07 times the reference value.

\paragraph{One axis is refined.}
Let the knots follow the cell again, and halve the spacing along axis 3. Define the pressure along axis $i$ as $P_i=-V^{-1}\partial U/\partial\eta_i$, where $\eta_i$ is the normal strain, positive in extension.

\emph{Reasoning.} Stretching axis 3 and shortening axis 1 at constant volume leaves $k_F$ unchanged. It coarsens the fine axis, which carries the smaller error, and refines a coarse axis, which carries the larger one. The energy falls, so $P_3>P_1$. Each axis contributes an error $U_0D(X_i)/3$ proportional to $h_i^{2p}$, so the difference should be $pP_0D(X)(1-2^{-2p})$ at leading order. With Eq.~\eqref{eq:Dlead} this is 22.4~MPa.

\emph{Calculation.} A strain $\eta_i$ changes $\ln h_i$ by $\eta_i$ and $\ln k_F$ by $-\eta_i/3$ to first order. The contributions through $k_F$ are the same for every strain axis and cancel in the difference, leaving
\begin{equation}
P_3-P_1=\frac{P_0}{2}\bigl[G(X)-G(X/2)\bigr].
\end{equation}
This equals 24.9~MPa. Refining one axis lowers the energy error per electron from 0.638 to 0.438~meV, but it gives the isotropic electron gas a stress anisotropy larger than the pressure error of the reference grid.